# Zero-temperature escape rate from an undamped cubic well

The classical rate for crossing a barrier, \((\omega_0/2\pi)\exp(-V_0/k_BT)\), vanishes as the temperature goes to zero, although a light particle still leaves its well by tunnelling. Multiplying the attempt frequency \(\omega_0/2\pi\) by a tunnelling exponential repairs the zero but not the size. For the proton treated below, this product is \(1.84\times10^4\ \mathrm{s^{-1}}\), whereas the rate with its proper prefactor is \(1.66\times10^6\ \mathrm{s^{-1}}\). The missing factor of 90 comes almost entirely from the zero-point energy, and it can be calculated.

Take a particle of mass \(m\) in the potential
\[
V(x)=\tfrac12 m\omega_0^2x^2\left(1-\frac{x}{x_0}\right).
\]
The well is at \(x=0\), and the potential returns to the energy of the well bottom at the exit point \(x_0\). The derivative \(V'=m\omega_0^2x(1-3x/2x_0)\) vanishes at \(x=2x_0/3\), so the barrier height is
\[
V_0=\tfrac12m\omega_0^2\,\frac{4x_0^2}{9}\,\frac13=\frac{2}{27}m\omega_0^2x_0^2,
\qquad
\omega_0^2=\frac{27V_0}{2mx_0^2}.
\]
The particle starts in the metastable ground state, without friction and at zero temperature. The barrier is assumed high, \(V_0\gg\hbar\omega_0\), and what follows is the leading result in that limit.

Such a state has an outgoing wave at the right and a complex energy \(E-i\hbar\Gamma/2\), so its probability density decays as \(e^{-\Gamma t}\). Integrating the continuity equation from the far left to a point just beyond the exit gives
\[
\Gamma=\frac{J}{N},
\]
where \(J\) is the outgoing flux and \(N\) is the norm to the left of that point. Nearly all of \(N\) lies in the well. There the potential is almost harmonic, and with \(\ell=\sqrt{\hbar/m\omega_0}\) the state is
\[
\psi(x)=\left(\frac{m\omega_0}{\pi\hbar}\right)^{1/4}e^{-x^2/2\ell^2},
\qquad E=\tfrac12\hbar\omega_0,\qquad N=1 .
\]
The task is to follow this tail through the barrier and find the flux it feeds.

Inside the barrier write \(\psi''=\kappa^2\psi\), with \(\kappa=|p|/\hbar\) and \(|p|=\sqrt{2m(V-E)}\). Setting \(\psi=e^{\sigma}\) gives \(\sigma'^2+\sigma''=\kappa^2\). When \(\kappa\) varies slowly, \(\sigma'\simeq\pm\kappa-\kappa'/2\kappa\), and hence \(\psi\propto\kappa^{-1/2}\exp(\pm\int\kappa\,dx)\). The solution that grows towards the well is
\[
\psi(x)=\frac{D}{\sqrt{|p|}}\exp\left(\frac1\hbar\int_x^{x_t}|p|\,dx'\right),
\]
where \(x_t\) is the exit point at energy \(E\).

The slow-variation condition fails at \(x_t\), so the two sides must be joined there. Near \(x_t\) the potential is linear, \(V-E\simeq-F(x-x_t)\) with \(F>0\). With \(a=(\hbar^2/2mF)^{1/3}\) and \(z=-(x-x_t)/a\), the Schrödinger equation becomes Airy's equation \(d^2\psi/dz^2=z\psi\). Let \(\zeta=\tfrac23|z|^{3/2}\), which equals \(\int|p|\,dx/\hbar\) measured from the turning point. For large \(|z|\) the Airy functions behave as
\[
\mathrm{Bi}(z)\simeq\frac{e^{\zeta}}{\sqrt\pi\,z^{1/4}},\qquad
\mathrm{Bi}(-|z|)+i\,\mathrm{Ai}(-|z|)\simeq\frac{e^{i(\zeta+\pi/4)}}{\sqrt\pi\,|z|^{1/4}} .
\]
The combination \(\mathrm{Bi}+i\,\mathrm{Ai}\) is thus purely outgoing outside. Inside, its \(\mathrm{Ai}\) part decays towards the well and is negligible beside \(\mathrm{Bi}\). Both forms carry the same coefficient, so the wave outside is \(Dp^{-1/2}\exp(i\int_{x_t}^xp\,dx'/\hbar+i\pi/4)\), and its flux is
\[
J=\frac{\hbar}{m}\,\mathrm{Im}\,(\psi^*\psi')=\frac{\hbar}{m}\,\frac{D^2}{p}\,\frac{p}{\hbar}=\frac{D^2}{m}.
\]
Evaluating the Airy functions at \(z=\pm30\) confirms this equality of flux and squared barrier amplitude to within 0.5%.

To compare with the well, expand the barrier action in the zero-point energy. Let \(p_0=\sqrt{2mV}=m\omega_0x\sqrt{1-x/x_0}\). Since \(|p|\) vanishes at \(x_t\), the moving endpoint contributes nothing to the first derivative with respect to \(E\), and
\[
\int_x^{x_t}|p|\,dx'=\int_x^{x_0}p_0\,dx'-E\int_x^{x_0}\frac{m\,dx'}{p_0}+\dots
\]
The next term is largest at the well end, where \(p_0\simeq m\omega_0x\). It is \(-E^2/(4m\omega_0^3x^2)=-\hbar\ell^2/16x^2\), which is small compared with \(\hbar\) once \(x\gg\ell\).

Both integrals follow from \(u=x'/x_0\) and \(s=\sqrt{1-u}\), so that \(du=-2s\,ds\). The full action is
\[
\int_0^{x_0}p_0\,dx=m\omega_0x_0^2\int_0^1 2s^2(1-s^2)\,ds=\frac{4}{15}m\omega_0x_0^2 .
\]
Define \(B\) as twice this action divided by \(\hbar\), because a probability contains the square of the amplitude. Using \(m\omega_0x_0^2=27V_0/2\omega_0\),
\[
B=\frac{8m\omega_0x_0^2}{15\hbar}=\frac{8}{15}\,\frac{27V_0}{2\hbar\omega_0}=\frac{36V_0}{5\hbar\omega_0}.
\]
For \(x\ll x_0\), the part of the action between \(0\) and \(x\) is \(m\omega_0(x^2/2-x^3/6x_0+\dots)\). The cubic piece, divided by \(\hbar\), is negligible if \(x\ll\ell(x_0/\ell)^{1/3}\), and under the same condition the harmonic wave function holds. Then
\[
\frac1\hbar\int_x^{x_0}p_0\,dx'=\frac B2-\frac{x^2}{2\ell^2}.
\]
The second integral is
\[
\int_x^{x_0}\frac{m\,dx'}{p_0}=\frac1{\omega_0}\int_0^{\sqrt{1-x/x_0}}\frac{2\,ds}{1-s^2}
=\frac1{\omega_0}\ln\frac{1+\sqrt{1-x/x_0}}{1-\sqrt{1-x/x_0}}\simeq\frac1{\omega_0}\ln\frac{4x_0}{x},
\]
because \(\sqrt{1-x/x_0}\simeq1-x/2x_0\). Multiplied by \(E/\hbar=\omega_0/2\), it contributes \(-\tfrac12\ln(4x_0/x)\) to the exponent, which is a factor \(\sqrt{x/4x_0}\).

In the window \(\ell\ll x\ll\ell(x_0/\ell)^{1/3}\), which opens as the barrier grows, the barrier wave is therefore
\[
\psi=\frac{D}{\sqrt{m\omega_0x}}\sqrt{\frac{x}{4x_0}}\;e^{B/2-x^2/2\ell^2}
=\frac{D}{\sqrt{4m\omega_0x_0}}\;e^{B/2-x^2/2\ell^2}.
\]
The powers of \(x\) cancel and the Gaussian is that of the well, so the two forms agree throughout the window. Equating their coefficients gives
\[
D^2=4m\omega_0x_0\sqrt{\frac{m\omega_0}{\pi\hbar}}\;e^{-B},
\qquad
\Gamma=\frac{D^2}{m}=\frac{4\omega_0}{\sqrt\pi}\,\frac{x_0}{\ell}\,e^{-B}.
\]
Finally \(x_0^2/\ell^2=m\omega_0x_0^2/\hbar=15B/8\), so \(4x_0/(\sqrt\pi\,\ell)=\sqrt{30B/\pi}=\sqrt{120\pi B}/2\pi\), and
\[
\boxed{\;\Gamma\simeq\frac{\omega_0}{2\pi}\sqrt{120\pi B}\;e^{-B},\qquad B=\frac{36V_0}{5\hbar\omega_0}\gg1\;}
\]

The exponent \(B\) belongs to a particle at the energy of the well bottom. The zero-point energy makes the barrier easier to penetrate, and in the probability this gives the factor \(\exp(2E\ln(4x_0/x)/\hbar\omega_0)=4x_0/x\). The stretch from the inner turning point \(x=\ell\) must be added. There the potential is harmonic, and \((2/\hbar)\int_\ell^x|p|\,dx'\simeq x^2/\ell^2-\ln(2x/\ell)-\tfrac12\) for \(x\gg\ell\), where the zero-energy value from the well bottom is \(x^2/\ell^2\). The whole gain is therefore \((4x_0/x)(2x/\ell)\sqrt e=8\sqrt e\,x_0/\ell\), which grows as \(\sqrt B\). For the proton below it is about 84, close to the full factor of 90. The zero-point energy is thus already contained in the prefactor, and lowering \(V_0\) by \(\hbar\omega_0/2\) in \(B\) as well would count it twice.

The size of the error can be found without the matching argument. Replace \(x\) by \(ye^{i\theta}\) in the full Hamiltonian. Far outside, the outgoing wave has a phase proportional to \(x^{5/2}\), and the rotation turns this oscillation into decay. On the left the wave still decays if \(\theta<\pi/5\). The metastable state then becomes normalizable, and diagonalization in oscillator functions gives its complex energy, whose imaginary part is \(-\hbar\Gamma/2\). The ratio of this rate to the formula is 0.897 at \(B=15\), 0.951 at \(B=30\) and 0.976 at \(B=60\). The three values extrapolate to a ratio \(1-c/B\) with \(c\simeq1.41\) at large \(B\). This coefficient is a numerical finding, not a product of the derivation. The formula therefore overestimates the rate of the cubic model in this range, by a relative amount that shrinks as \(1/B\). The matching window itself opens only slowly: for the proton below, its upper limit \(\ell(x_0/\ell)^{1/3}\) is just \(1.9\,\ell\), so the accuracy of the formula there is established by the diagonalization and not by the matching argument. When \(V_0\) becomes comparable with \(\hbar\omega_0\), the formula should not be used.

As an example, let a proton leave a bridging oxygen in SiO₂, a hop that matters for mobile charge in gate oxides. The round parameters are \(V_0=0.50\) eV and \(x_0=0.10\) nm. With \(m=1.6726\times10^{-27}\) kg, the relation \(\omega_0=\sqrt{27V_0/2mx_0^2}\) gives \(2.543\times10^{14}\ \mathrm{s^{-1}}\), a quantum of 0.1674 eV. Hence
\[
B=\frac{36}{5}\times2.987=21.51,\qquad e^{-B}=4.556\times10^{-10},\qquad\sqrt{120\pi B}=90.05,
\]
\[
\Gamma=(4.047\times10^{13}\ \mathrm{s^{-1}})(90.05)(4.556\times10^{-10})=1.66\times10^{6}\ \mathrm{s^{-1}},
\]
or a lifetime of 0.60 µs. Diagonalization of the same cubic model gives \(1.545\times10^6\ \mathrm{s^{-1}}\), which is 0.93 of the formula. The remaining uncertainty lies in the model, and the following estimates show how much larger it is than this 7%.

Temperature comes first. The two lowest levels lie 0.0821 and 0.2403 eV above the well bottom, and the upper one escapes at \(1.43\times10^9\ \mathrm{s^{-1}}\), about 930 times faster than the lower. If the populations in the well are in thermal equilibrium, the contribution of the upper level relative to the lower is
\[
\frac{\Gamma_1}{\Gamma_0}\,e^{-(E_1-E_0)/k_BT}.
\]
This is \(4\times10^{-8}\) at 77 K, where the zero-temperature rate is sound in this respect. It reaches one at 269 K and is 2.0 at 300 K. At room temperature the ground-state formula alone is therefore too low by at least a factor of about three, and by about six once the higher levels are counted: the next two resonances, at 0.386 and 0.507 eV, add 2.2 and 1.1 times the ground-level contribution. The classical over-barrier expression gives only \(1.6\times10^5\ \mathrm{s^{-1}}\) at 300 K, so it is no substitute.

Friction acts on the exponent. In imaginary time \(\tau\) the zero-energy motion obeys \(m\dot x^2/2=V\), with the solution \(x=x_0\,\mathrm{sech}^2(\omega_0\tau/2)\), and its action \(\int m\dot x^2d\tau=2\int p_0\,dx\) is \(\hbar B\). Couple \(x\) to bath oscillators \(q_k\) of mass \(\mu_k\) and frequency \(\Omega_k\) through the energy \(\tfrac12\mu_k\Omega_k^2(q_k-c_kx/\mu_k\Omega_k^2)^2\). Minimizing the action over each \(q_k\) at imaginary frequency \(\omega\) leaves
\[
\Delta S=\frac12\int\frac{d\omega}{2\pi}\,K(\omega)|\tilde x(\omega)|^2,\qquad
K(\omega)=\sum_k\frac{c_k^2}{\mu_k\Omega_k^2}\,\frac{\omega^2}{\omega^2+\Omega_k^2}.
\]
In real time the same oscillators exert the drag \(-\int^t\sum_k(c_k^2/\mu_k\Omega_k^2)\cos[\Omega_k(t-t')]\,\dot x(t')\,dt'\). The Laplace transform of its kernel is \(K(\omega)/\omega\). For a drag \(-m\gamma\dot x\) without memory this equals \(m\gamma\), so \(K=m\gamma|\omega|\).

To first order in \(\gamma\) the undamped path may be used, since it makes the action stationary. Its transform follows from shifting the contour by one imaginary period, \(2\pi i/\omega_0\), past the double pole at \(i\pi/\omega_0\):
\[
\tilde x(\omega)=\frac{4\pi x_0\,\omega}{\omega_0^2\sinh(\pi\omega/\omega_0)} .
\]
With \(t=\pi\omega/\omega_0\) and \(\sinh^{-2}t=4\sum_n n\,e^{-2nt}\),
\[
\Delta S=\frac{8m\gamma x_0^2}{\pi^3}\int_0^\infty\frac{t^3\,dt}{\sinh^2t}
=\frac{8m\gamma x_0^2}{\pi^3}\,\frac{3\zeta(3)}{2},
\qquad
\frac{\Delta B}{B}=\frac{45\,\zeta(3)}{2\pi^3}\,\frac{\gamma}{\omega_0}=0.872\,\frac{\gamma}{\omega_0}.
\]
An assumed \(\gamma=0.1\,\omega_0\) raises \(B\) by 1.88 and multiplies the exponential by 0.15. "Undamped" is thus a demanding condition: the shift \(\Delta B\) itself must be small, not merely \(\gamma/\omega_0\).

An oxide field \(F_{\rm ox}\) pushing the proton outwards adds \(-qF_{\rm ox}x\) to the potential. To first order the action changes by \(-qF_{\rm ox}\int x\,d\tau=-4qF_{\rm ox}x_0/\omega_0\), and hence
\[
\Delta B=-\frac{4qF_{\rm ox}x_0}{\hbar\omega_0}.
\]
At 1 MV/cm this is \(-0.239\), in agreement with the directly integrated action of the tilted cubic. The exponential grows by a factor of 1.27, a modest effect at this field. The shift is linear in the field, so the same estimate gives factors of 3.3 at 5 MV/cm and 11 at 10 MV/cm, fields that thin gate oxides approach in operation or under stress. It also assumes that the full charge \(q\) moves in the macroscopic field, with no local-field correction.

The neighbouring atoms also move. If an oxygen atom of mass \(M\) moves by a fraction \(f\) of the proton's displacement, the kinetic energy is \(\tfrac12(m+f^2M)\dot x^2\). With \(V_0\) and \(x_0\) held fixed, \(\omega_0\) varies as the inverse root of the total mass and \(B\) as its root. For \(M=16\) u and \(f=0.1\) the mass rises by 16%, \(B\) becomes 23.2, and the rate falls to 0.19 of its former value.

The cubic potential also offers a continuum outside, whereas a real neighbouring site has discrete levels. Let their spacing be \(\Delta\) and their full width \(\gamma\), both as angular frequencies, and let the initial level lie \(\delta\) from the nearest one. For tunnelling slow compared with \(\gamma\), the golden rule makes the rate proportional to the density of final states. Relative to a uniform density \(1/\Delta\), a comb of Lorentzians gives, by Poisson summation,
\[
1+2\sum_{k=1}^\infty e^{-k\pi\gamma/\Delta}\cos\frac{2\pi k\delta}{\Delta}
=\frac{\sinh(\pi\gamma/\Delta)}{\cosh(\pi\gamma/\Delta)-\cos(2\pi\delta/\Delta)} .
\]
This equals \(\coth(\pi\gamma/2\Delta)\) when the levels are aligned and \(\tanh(\pi\gamma/2\Delta)\) when the initial level lies midway. For \(\Delta=\omega_0\) and \(\gamma=0.1\,\omega_0\) the factors are 6.4 and 0.16. For this comb, which extends without end in both directions, the continuum result is recovered when \(\gamma\) is comparable with \(\Delta\) or larger. The ladder of a real site begins at its ground level, and near that level the factor stays lower: at \(\gamma=\Delta\) it is 0.86 for alignment with the lowest level and 0.78 midway above it. If \(\Delta\) is about \(\omega_0\) and the width comes from a friction of the same rate \(\gamma\) that also acts during the tunnelling, the exponent then changes strongly.

Set beside real SiO₂, a barrier of some tenths of an eV and a path of about a tenth of a nanometre are plausible rough values for a proton hop, no more. The model's quantum of 0.17 eV is well below that of an O–H stretch, roughly 0.45 eV, so the cubic coordinate cannot be read as a pure stretch. The oxide is also amorphous, and its sites differ. Because \(B\propto x_0\sqrt{mV_0}\), a path 10% longer at fixed \(V_0\) raises \(B\) by 2.15 and lowers the exponential by a factor of about 9. The computed microsecond lifetime is accordingly a property of one idealized site, and each of the effects estimated above, at the magnitude assumed for it, changes the lifetime by no more than about an order of magnitude when taken singly. The effects multiply, however, and the parameters themselves are known less well: at \(x_0=0.10\) nm the formula gives 0.007 µs for \(V_0=0.3\) eV and about 130 µs for \(V_0=0.8\) eV, so for real SiO₂ the lifetime is uncertain by several orders of magnitude. The numerical output below gives the values in full.

## Numbers as computed

```
TEST OF THE FORMULA (diagonalization rate / formula rate)
B = 15: ratio = 0.89696
B = 30: ratio = 0.95112
B = 60: ratio = 0.97607
numerical coefficient c in ratio = 1 - c/B: 1.411
EXAMPLE: PROTON HOP IN SiO2, ROUND MODEL PARAMETERS
barrier height V0 = 0.50 eV
exit distance x0 = 0.10 nm
proton mass m = 1.67262e-27 kg
angular frequency w0 = 2.5428e+14 1/s
vibrational quantum hbar w0 = 0.1674 eV
V0/(hbar w0) = 2.9874
exponent B = 21.5094
exp(-B) = 4.5560e-10
attempt frequency w0/(2 pi) = 4.0470e+13 1/s
factor sqrt(120 pi B) = 90.049
rate from formula = 1.6603e+06 1/s
lifetime from formula = 0.6023 microseconds
rate from diagonalization = 1.5450e+06 1/s
diagonalization/formula = 0.9305
ground level above well bottom = 0.0821 eV
TEMPERATURE
first excited level above well bottom = 0.2403 eV
escape rate of first excited level = 1.4307e+09 1/s
excited/ground contribution at 77 K = 4.11e-08
excited/ground contribution at 300 K = 2.039
temperature of equal contributions = 269 K
classical over-barrier rate at 300 K = 1.612e+05 1/s
FRICTION, FIELD, LATTICE, NEXT SITE
friction coefficient (dB/B)/(gamma/w0) = 0.8723
assumed gamma/w0 = 0.10
friction shift of B = 1.876
friction factor exp(-dB) = 0.153
oxide field = 1.0 MV/cm
field shift of B, linear formula = -0.2390
field shift of B, tilted cubic = -0.2387
field factor exp(-dB) = 1.270
oxygen mass = 16 u, path fraction = 0.10
effective mass / proton mass = 1.1588
B with moving oxygen = 23.155
rate factor from moving oxygen = 0.186
next-site factor, level aligned = 6.42
next-site factor, midway between levels = 0.156
```
